Dear Ilse,

Take one orbital of an Fe adatom on the (100) face of a silver contact. In the Hartree–Fock treatment of the Anderson model, it carries a magnetic moment if and only if

U ρ_a(E_F) > 1.

Here U is the repulsion between two electrons in the orbital, and ρ_a(E_F) is the orbital's density of states per spin at the Fermi level, taken in the nonmagnetic solution. Below I derive this condition, turn it into a boundary in terms of the model's parameters, and evaluate it for one set of numbers.


1. PREMISES

The Hamiltonian is

H = Σ_ks ε_k c†_ks c_ks + ε_a Σ_s n̂_s + Σ_ks (V_k a†_s c_ks + V_k* c†_ks a_s) + U n̂_↑ n̂_↓,   (1)

with n̂_s = a†_s a_s, s = ↑ or ↓, and U > 0. The adatom has a single orbital a at energy ε_a. The metal has band states k, which do not interact with one another.

I make four assumptions.

(a) The temperature is zero, there is no magnetic field and no spin–orbit coupling, and the metal is a reservoir that fixes E_F.

(b) The coupling strength Δ = π Σ_k |V_k|² δ(E − ε_k) is the same at all energies E in a band from −B to B, and B → ∞.

(c) The trial states are single Slater determinants in which each occupied orbital is purely ↑ or purely ↓. This is the Hartree–Fock approximation used here.

(d) The spin g-factor is 2.

I write n_s for the mean value of n̂_s, and ε = ε_a − E_F for the bare level counted from the Fermi level.


2. THE BROADENED LEVEL

Consider first one spin without repulsion, with its adatom level at E_F + x. Let h be the one-electron Hamiltonian and G = (E + iη − h)⁻¹, with η a small positive energy. The a and k rows of (E + iη − h)G = 1 read

(E + iη − E_F − x) G_aa − Σ_k V_k G_ka = 1,
(E + iη − ε_k) G_ka − V_k* G_aa = 0.

Solving the second for G_ka and inserting it into the first gives

G_aa = 1/[E + iη − E_F − x − S],   S = Σ_k |V_k|²/(E + iη − ε_k).

By assumption (b), the sum is (Δ/π) times an integral over ε_k from −B to B. Its two parts are

Re S = (Δ/2π) ln{[(E + B)² + η²]/[(E − B)² + η²]},
Im S = −(Δ/π) {arctan[(B + E)/η] + arctan[(B − E)/η]}.

As B → ∞ the logarithm tends to 0 and each arctangent tends to π/2, so S = −iΔ. Now let η → 0. The density of states ρ_a(E) = −(1/π) Im G_aa is

ρ_a(E) = (1/π) Δ/[(E − E_F − x)² + Δ²].   (2)

This is a Lorentzian, and Δ is its half width at half maximum. Integrating it up to E_F gives the occupation

n = 1/2 − (1/π) arctan(x/Δ).   (3)

Equation (3) says arctan(x/Δ) = π/2 − πn, and taking the tangent gives

x = Δ cot πn,   0 < n < 1.   (4)

Inserting (4) into (2) at E = E_F, with 1 + cot² πn = 1/sin² πn, gives

ρ_a(E_F) = sin²(πn)/(πΔ).   (5)


3. THE ENERGY AS A FUNCTION OF THE TWO OCCUPATIONS

In a determinant allowed by (c), the mean value of a†_↑ a_↓ is zero. Wick's theorem then gives ⟨n̂_↑ n̂_↓⟩ = n_↑ n_↓, so the repulsion energy is U n_↑ n_↓.

What remains is the energy T(n) of one spin's band and coupling terms, each electron being counted from E_F. I need its lowest value at a prescribed occupation n. Let K be the operator for these terms, and let W(x) be the ground-state energy of K + x n̂. Any determinant with occupation n obeys

⟨K⟩ + x n ≥ W(x).

Equality holds for the ground state whose occupation is n, which is the one with x from (4). Hence T(n) = W(x) − x n at that x. The Hellmann–Feynman theorem gives dW/dx = n, so

dT/dn = (dW/dx − n) dx/dn − x = −x = −Δ cot πn.

Integration gives

T(n) = T₀ − (Δ/π) ln sin πn.

The constant T₀ contains the band energy and drops out of energy differences. These differences are formed at finite B before B → ∞.

Adding both spins, the level energy and the repulsion, I find the lowest energy at given occupations:

Ω(n_↑, n_↓) = 2T₀ + ε(n_↑ + n_↓) + U n_↑ n_↓ − (Δ/π)[ln sin πn_↑ + ln sin πn_↓].   (6)

Setting the derivative with respect to n_↑ to zero gives ε + U n_↓ = Δ cot πn_↑. The derivative with respect to n_↓ gives the same relation with the spins exchanged. By (3) and (4), the pair is equivalent to

n_s = 1/2 − (1/π) arctan[(ε_a + U n_−s − E_F)/Δ].   (7)

These are the self-consistency equations. Each spin sees the level raised by U times the occupation of the other spin.


4. THE NONMAGNETIC SOLUTION

With n_↑ = n_↓ = n, equation (7) becomes

ε + U n − Δ cot πn = 0.   (8)

The left side increases strictly from −∞ to +∞ as n runs from 0 to 1. There is therefore one nonmagnetic solution for each choice of parameters. I call its occupation per spin n₀, so the orbital then holds 2n₀ electrons. From here on, ρ_a(E_F) means (5) evaluated at n₀.


5. WHY U ρ_a(E_F) > 1 IS SUFFICIENT

Move a little occupation from one spin to the other at fixed total: n_↑ = n₀ + m/2 and n_↓ = n₀ − m/2. The repulsion energy becomes U(n₀² − m²/4). The second derivative of T is πΔ/sin² πn, which by (5) equals 1/ρ_a(E_F) at n₀. The terms linear in m cancel, and to second order in m

Ω(m) − Ω(0) = (m²/4) [1/ρ_a(E_F) − U].   (9)

The first term is the cost of moving electrons between the spin channels. The second is the repulsion saved. If U ρ_a(E_F) > 1, the saving wins and the nonmagnetic solution is not an energy minimum.

A minimum does exist. At every edge of the square 0 < n_↑, n_↓ < 1, at least one of the terms −ln sin πn_s in (6) goes to +∞. The other such term is never negative, and the remaining terms are bounded. The lowest value of Ω therefore lies inside the square, where both derivatives vanish and (7) holds. Since the single solution with equal occupations is not a minimum, the lowest state has n_↑ ≠ n_↓. It is spin-polarised and lies below the nonmagnetic state.


6. WHY IT IS NECESSARY

Equation (9) examines small m. A polarised solution at large m could in principle exist even where the nonmagnetic one is stable, and this has to be excluded.

Suppose (7) has a solution with n_↑ > n_↓. It must satisfy n_↑ > n₀ > n_↓, for the following reason. The cotangent falls with n on this interval. If n_↓ ≥ n₀, then Δ cot πn_↑ = ε + U n_↓ ≥ ε + U n₀ = Δ cot πn₀, so n_↑ ≤ n₀ ≤ n_↓, a contradiction. If n_↑ ≤ n₀, the same step with the spins exchanged gives n_↓ ≥ n₀ ≥ n_↑, again a contradiction.

Define the positive angles α = π(n_↑ − n₀) and β = π(n₀ − n_↓), both smaller than π, and write p = πn₀. Subtracting (8) from the two self-consistency equations gives

cot p − cot(p + α) = Uβ/(πΔ),
cot(p − β) − cot p = Uα/(πΔ).

The difference of two cotangents is cot u − cot v = sin(v − u)/(sin u sin v). Taking reciprocals and expanding sin(p + α) and sin(p − β), I obtain

sin² p (cot α + cot p) = πΔ/(Uβ),
sin² p (cot β − cot p) = πΔ/(Uα).

In the sum cot p cancels. With U ρ_a(E_F) = U sin² p/(πΔ), the result is

U ρ_a(E_F) (cot α + cot β) = 1/α + 1/β.   (10)

The right side is positive, hence so is cot α + cot β. For 0 < y < π the function sin y − y cos y starts at 0 and has the positive derivative y sin y, so cot y < 1/y. Therefore cot α + cot β < 1/α + 1/β, and (10) demands U ρ_a(E_F) > 1.

The criterion is thus both sufficient and necessary under assumptions (a) to (c). When U ρ_a(E_F) ≤ 1, the nonmagnetic solution is the one solution of (7).


7. THE BOUNDARY

Setting U ρ_a(E_F) = 1 in (5) gives

U/Δ = π/sin²(πn₀).   (11)

Since sin² ≤ 1, a moment requires U > πΔ whatever the level position. In the symmetric case ε_a = E_F − U/2, equation (8) is solved by n₀ = 1/2 and the full criterion becomes U > πΔ.

Away from symmetry n₀ itself depends on U, Δ and ε_a. To express the boundary through the level position, insert Δ = U sin²(πn₀)/π into (8) and divide by U:

(E_F − ε_a)/U = n₀ − sin(2πn₀)/(2π).   (12)

The right side has the derivative 2 sin² πn₀ and rises from 0 to 1. For 0 < E_F − ε_a < U there is therefore one boundary occupation n_c, and one critical width

Δ_c = U sin²(πn_c)/π.   (13)

The moment exists for Δ < Δ_c and is absent for Δ ≥ Δ_c. To see which side is which, keep U and ε_a fixed and vary Δ. The product U ρ_a(E_F) changes continuously and equals 1 at Δ_c alone. For large Δ it is below 1, because (5) bounds it by U/(πΔ). For Δ → 0, equation (8) makes n₀ tend to (E_F − ε_a)/U: it cannot approach 0 or 1, where ε + U n₀ and cot πn₀ would have opposite signs. Then sin² πn₀ stays finite and (5) grows without bound.

If E_F − ε_a lies outside the interval from 0 to U, or at one of its ends, (12) has no solution with 0 < n₀ < 1. The product then stays below 1 for every Δ, and there is no moment.


8. NUMBERS FOR A MODEL Fe ADATOM ON Ag(100)

The compiled work function of Ag(100) is 4.36 eV (Patra 2017). This places E_F at that depth below the vacuum level just outside the clean face. The other three inputs are assumed parameters of the model:

– adatom level: assumed 6.4 eV below the same vacuum level
– repulsion: assumed U = 3.0 eV
– half width: assumed Δ = 0.40 eV

The level measured from E_F is then ε = 4.36 − 6.4 = −2.04 eV. Solving (8) numerically gives the nonmagnetic occupation n₀ = 0.625 per spin. From (5),

ρ_a(E_F) = 0.680 states per eV and spin,
U ρ_a(E_F) = 2.04.

This exceeds 1, so the model adatom is magnetic. A polarised solution of (7) is

n_↑ = 0.920,   n_↓ = 0.161.

By assumption (d), its spin moment in this orbital is (n_↑ − n_↓) μ_B = 0.758 μ_B. According to (6), it lies 0.133 eV below the nonmagnetic solution.

How much broadening would remove the moment? At the same U and ε_a, equation (12) gives n_c = 0.593, and (13) gives Δ_c = 0.876 eV. The assumed width is smaller than this, in agreement with the criterion. These occupations, energies and the moment belong to the one-orbital model with its assumed parameters.

With best regards,
Jonas